# Uniqueness of ideal-gas equilibrium despite the flat direction of Gibbs energy

## What scaling fixes in advance

Consider a single ideal-gas phase at fixed temperature $T$ and pressure $p$. It holds $n_i\ge 0$ moles of species $i$, in total $N=\sum_i n_i$, with mole fractions $x_i=n_i/N$. Its Gibbs energy is

$$G(n)=\sum_i n_i\left[g_i+RT\ln\frac{p}{p^\circ}+RT\ln x_i\right],\qquad 0\ln 0=0. \tag{1}$$

Here $g_i$ is the standard chemical potential at pressure $p^\circ=1$ bar. The bracket depends on the fractions alone. Multiplying every amount by $c>0$ leaves the fractions unchanged, so

$$G(cn)=c\,G(n). \tag{2}$$

Along a ray $n\to cn$ the Gibbs energy is therefore a straight line, with no curvature. Hence $G$ cannot be strictly convex in all the amounts, and convexity alone cannot give a unique state.

Convexity is measured by comparing the weighted average of the Gibbs energies of two states with the Gibbs energy of their mixture. The terms in $g_i$ and $\ln(p/p^\circ)$ are linear in the amounts and cancel from this difference. What remains is $RT$, times an amount of gas, times a dimensionless function of the two sets of fractions, the ratio of the two totals and the weights. By (2) it vanishes when the fractions agree. Such a quantity can single out a composition, but not a total amount. The total must come from the element balance

$$\sum_i A_{ji}n_i=b_j,\qquad\text{or}\qquad An=b. \tag{3}$$

$A_{ji}$ is the number of atoms of element $j$ in species $i$. Every species contains atoms, and $b\neq0$. States obeying (3) with $n_i\ge0$ are called feasible, and at least one is assumed to exist.

**Statement.** Exactly one feasible state minimizes $G$. If some feasible state contains every species, then so does the minimizer, and it is the only positive state that satisfies the element balance and all mass-action laws.

A minimum exists because atoms are conserved. Summing (3) over elements gives $n_i\sum_jA_{ji}\le\sum_jb_j$, which bounds every amount. The feasible set is closed and bounded, $N>0$ on it because $b\ne0$, and $G$ is continuous on it. A continuous function on such a set attains its minimum. Uniqueness is proved below in two ways.

## An inequality used by both derivations

For two sets of fractions define the relative entropy

$$D(x\|z)=\sum_i x_i\ln\frac{x_i}{z_i}, \tag{4}$$

where $z_i>0$ whenever $x_i>0$. Since $\ln u\le u-1$, with equality only at $u=1$,

$$-D(x\|z)=\sum_{x_i>0}x_i\ln\frac{z_i}{x_i}\le\sum_{x_i>0}(z_i-x_i)=\sum_{x_i>0}z_i-1\le0. \tag{5}$$

Thus $D\ge0$. If $D=0$, both inequalities are equalities. The first gives $z_i=x_i$ wherever $x_i>0$, and the second leaves nothing for the other $z_i$. So $D=0$ means $x=z$.

## First derivation: mixing two candidate states

### Curvature at positive amounts

The composition-dependent part of $G/RT$ is $\sum_i n_i\ln n_i-N\ln N$. Its derivative with respect to $n_k$ is $(\ln n_k+1)-(\ln N+1)=\ln x_k$, so the chemical potential is

$$\mu_k=\frac{\partial G}{\partial n_k}=g_k+RT\ln\frac{p}{p^\circ}+RT\ln x_k. \tag{6}$$

Differentiating $\ln x_k=\ln n_k-\ln N$ again gives the second-derivative matrix

$$H_{ik}=RT\left(\frac{\delta_{ik}}{n_i}-\frac1N\right). \tag{7}$$

For a displacement $v$ with $V=\sum_iv_i$,

$$\begin{aligned}
v^{\mathsf T}Hv&=RT\left(\sum_i\frac{v_i^2}{n_i}-\frac{V^2}{N}\right)\\
&=RT\sum_i n_i\left(\frac{v_i}{n_i}-\frac VN\right)^2. 
\end{aligned}\tag{8}$$

To verify the second line, expand the square: the cross term gives $-2V^2/N$ and the last term $+V^2/N$. The sum vanishes only if every $v_i/n_i$ has the same value, which means $v=cn$.

A displacement that conserves elements obeys $Av=0$. For $v=cn$, however, $Av=cb$, which is nonzero unless $c=0$. The flat direction is therefore not an allowed direction, and $G$ curves upward along every allowed one.

### Two states a finite distance apart

Equation (7) is undefined when a species is absent. A finite comparison covers that case too. Let $n$ and $m$ be two states with totals $N_n,N_m$ and fractions $x,y$. Mix them with weights $t$ and $s=1-t$, where $0<t<1$. The mixture $tn+sm$ has total $tN_n+sN_m$ and fractions

$$z_i=\frac{tn_i+sm_i}{tN_n+sN_m}. \tag{9}$$

In the difference $\Delta=tG(n)+sG(m)-G(tn+sm)$ the terms with $g_i$ and $\ln(p/p^\circ)$ are linear in the amounts and cancel. What remains is

$$\begin{aligned}
\frac{\Delta}{RT}&=\sum_i\left[tn_i\ln x_i+sm_i\ln y_i-(tn_i+sm_i)\ln z_i\right]\\
&=t\sum_in_i\ln\frac{x_i}{z_i}+s\sum_im_i\ln\frac{y_i}{z_i}\\
&=tN_nD(x\|z)+sN_mD(y\|z)\ge0. 
\end{aligned}\tag{10}$$

This has the form required by scaling. It vanishes only if $x=z=y$, that is, if $m=cn$ with $c=N_m/N_n$. If both states are feasible, then $b=Am=cAn=cb$, and $b\neq0$ gives $c=1$.

Suppose now that two different feasible states both had the minimum value of $G$. Their midpoint satisfies the linear balance (3) and has non-negative amounts, so it is feasible. By (10) its Gibbs energy is lower than the minimum, a contradiction. The minimizer is unique, whether or not some species are absent from it.

## Second derivation: measuring from a stationary state

### No possible species is absent

Assume that some feasible state $w$ contains every species. Let $n^0$ be a feasible state from which some species are missing, and move towards $w$ by a small fraction $\varepsilon$:

$$n(\varepsilon)=n^0+\varepsilon(w-n^0).$$

A missing species acquires the amount $\varepsilon w_i$, and its term in $G$ contains $RT\,\varepsilon w_i\ln\varepsilon$. Everything else changes in proportion to $\varepsilon$ at leading order. With $W_0$ the total amount in $w$ of the species missing from $n^0$,

$$\frac{G(n(\varepsilon))-G(n^0)}{\varepsilon}=RT\,W_0\ln\varepsilon+O(1)\to-\infty. \tag{11}$$

A small enough step lowers $G$, so $n^0$ is not the minimum. In this model, where amounts vary continuously, the mixing entropy per mole of a new species grows without limit as its fraction tends to zero, and so outweighs any finite formation energy. The minimizer $n^*$ is positive.

If no feasible state contains every species, some species is absent from all of them. (Otherwise, averaging states that each contain one given species would produce a state containing all.) Such species are deleted, and the argument applies to the rest.

### Mass action and element potentials

At positive $n^*$ one can move both ways along any $v$ with $Av=0$. The first-order change of $G$ must then vanish: $\sum_i\mu_i^*v_i=0$. A vector orthogonal to every solution of $Av=0$ is a combination of the rows of $A$, so

$$\mu_i^*=\sum_j\lambda_jA_{ji}. \tag{12}$$

The number $\lambda_j$ is the potential of element $j$. The set is unique if the rows of $A$ are independent.

For a reaction with coefficients $\nu_i$, positive for products, $A\nu=0$ and hence $\sum_i\nu_i\mu_i^*=0$. Inserting (6) gives the mass-action law

$$\prod_i\left(\frac{x_i^*p}{p^\circ}\right)^{\nu_i}=K=\exp\left(-\frac{\sum_i\nu_ig_i}{RT}\right). \tag{13}$$

Conversely, (13) for a complete set of independent reactions implies (12), because those reactions span all solutions of $Av=0$.

### The energy above equilibrium

Let $n$ be any feasible state. Equations (12) and (3) give

$$\sum_in_i\mu_i^*=\sum_j\lambda_j\sum_iA_{ji}n_i=\sum_j\lambda_jb_j. \tag{14}$$

The right side is the same for all feasible states. For $n=n^*$ the left side is $G(n^*)$, since (1) and (6) give $G=\sum_in_i\mu_i$. Therefore

$$\begin{aligned}
G(n)-G(n^*)&=\sum_in_i\left[\mu_i(n)-\mu_i^*\right]\\
&=RT\sum_in_i\ln\frac{x_i}{x_i^*}=RT\,N\,D(x\|x^*). 
\end{aligned}\tag{15}$$

The standard potentials and the pressure cancel in the second line. The result is non-negative, and it is zero only for $x=x^*$. Then $n=cn^*$, and the element balance again gives $c=1$.

Equation (15) used only that $n^*$ is positive, feasible and stationary. Every positive solution of the mass-action and element equations is therefore the unique global minimum, so there cannot be two.

## A case that can be solved by hand

Let $n_0$ moles of $\mathrm{A_2}$ dissociate to a degree $\alpha$, so that the amounts are $n_0(1-\alpha)$ of $\mathrm{A_2}$, $2n_0\alpha$ of $\mathrm A$, and $n_0(1+\alpha)$ in total. Equation (13) reads

$$\frac{4\alpha^2}{1-\alpha^2}\frac p{p^\circ}=K,\qquad \alpha=\sqrt{\frac{K}{K+4p/p^\circ}}. \tag{16}$$

The algebra also permits the negative square root, but that has a negative amount of $\mathrm A$. For one mole of reaction, $v=(-1,2)$ and $V=1$, so (8) gives

$$\frac{v^{\mathsf T}Hv}{RT}=\frac1{n_0}\left[\frac1{1-\alpha}+\frac2\alpha-\frac1{1+\alpha}\right]=\frac{2}{n_0\,\alpha(1-\alpha^2)}. \tag{17}$$

The curvature is positive for all $0<\alpha<1$. It diverges at both ends, where one species disappears.

## Gallium trichloride in hydrogen

Take a feed of 0.90 mol $\mathrm{H_2}$ and 0.10 mol $\mathrm{GaCl_3}$ at 900 K and 760 Torr. The element amounts are 1.80 mol H, 0.30 mol Cl and 0.10 mol Ga. The model contains five species and two reactions, with round, rough typical enthalpies and entropies:

- $\mathrm{GaCl_3+H_2\to GaCl+2HCl}$: 165 kJ/mol and 155 J/(mol K). Then $\Delta G_1=165-900(0.155)=25.5$ kJ/mol.
- $\mathrm{2GaCl_3\to Ga_2Cl_6}$: $-90$ kJ/mol and $-150$ J/(mol K). Then $\Delta G_2=-90+900(0.150)=45.0$ kJ/mol.

With $RT=7.483$ kJ/mol, $K_1=e^{-25.5/7.483}=0.0331$ and $K_2=0.00245$.

Separate values of all five $g_i$ are unnecessary. Replacing $g_i$ by $g_i+\sum_jc_jA_{ji}$ adds the constant $\sum_jc_jb_j$ to $G$, which cannot move the minimum. The atom counts of $\mathrm{H_2}$, $\mathrm{HCl}$ and $\mathrm{GaCl}$ are independent, so their $g_i$ can be set to zero. The reaction energies then give $-25.5$ kJ/mol for $\mathrm{GaCl_3}$ and $2(-25.5)+45.0=-6.0$ kJ/mol for $\mathrm{Ga_2Cl_6}$.

Let $\xi$ and $\eta$ be the extents of the two reactions in moles. Then $n_{\mathrm{H_2}}=0.9-\xi$, $n_{\mathrm{HCl}}=2\xi$, $n_{\mathrm{GaCl}}=\xi$, $n_{\mathrm{GaCl_3}}=0.1-\xi-2\eta$, $n_{\mathrm{Ga_2Cl_6}}=\eta$ and $N=1+\xi-\eta$. With $P=p/p^\circ=1.01325$ and all amounts in moles,

$$\frac{4\xi^3P}{(0.1-\xi-2\eta)(0.9-\xi)N}=K_1,\qquad \frac{\eta N}{P(0.1-\xi-2\eta)^2}=K_2. \tag{18}$$

Eliminating $\eta$ leaves a polynomial of degree six in $\xi$. Of its six complex roots, one gives positive amounts of all species. The digits below follow from taking the round inputs as exact; they serve to check the arithmetic, not to predict a real mixture.

| Species | Amount (mol) | Partial pressure (Torr) |
|---|---:|---:|
| H2 | 0.836 | 597 |
| HCl | 0.128 | 91.4 |
| GaCl | 0.0640 | 45.7 |
| GaCl3 | 0.0360 | 25.7 |
| Ga2Cl6 | $3.0\times10^{-6}$ | 0.0022 |

As a check, the first law gives $4(0.0640)^3(1.013)/[(0.0360)(0.836)(1.064)]=0.033$. Thirty direct minimizations of $G$, started from random feasible states, reached this same state to within $2.2\times10^{-16}$ mol.

**Energy.** The feed has $N=1$ mol and two species, so (15) needs two terms:

$$D=0.9\ln\frac{0.9}{0.78576}+0.1\ln\frac{0.1}{0.033856}=0.2305. \tag{19}$$

The feed therefore lies $7483\times0.2305=1725$ J above equilibrium. The fully decomposed state, $\xi=0.1$ and $\eta=0$, lies 465 J above it. Their midpoint lies only 55 J above it, so the convexity gap is $(1725+465)/2-55=1040$ J to three figures.

**Curvature.** Along the first reaction, (8) gives

$$\frac1{0.836}+\frac4{0.128}+\frac1{0.0640}+\frac1{0.0360}-\frac1{1.064}\simeq74.9\ \mathrm{mol^{-1}} \tag{20}$$

in units of $RT$. The squared length of this reaction vector is $1+4+1+1=7$, and $74.9/7=10.7$. The smallest curvature over all allowed displacements of unit length is also 10.7 mol$^{-1}$ to this precision: the softest allowed motion is nearly the first reaction. If only the ratios H:Ga and Cl:Ga are fixed, scaling becomes an allowed motion. The smallest curvature is then exactly zero, along $v=cn$, as (8) shows; numerically it comes out as zero within rounding.

**The real case.** Gallium chlorides carried in hydrogen can feed halide vapour-phase epitaxy. The conditions here were chosen to give clear numbers, not to describe a particular reactor. In the model 64% of the gallium becomes GaCl. Lowering or raising $\Delta G_1$ by 10 kJ/mol, with all else fixed, changes this to 81% or 47%, so an error of that size in the rough data leaves the share uncertain between about one half and four fifths. The actual error may be larger: other estimates of $\Delta G_1$ at 900 K can lie 15 to 20 kJ/mol higher, and $\Delta G_1=45$ kJ/mol would give a share of about one third. A real reactor can also violate the assumption of complete gas-phase equilibrium. If the first reaction is frozen at the feed, the GaCl share is 0 instead of 64%. Adding a group-V gas and growing a solid changes the element balance and requires a new calculation.

Some other neglected effects can be sized with rough data. For $\mathrm{GaCl+\frac12H_2\to Ga(liquid)+HCl}$, take $-10$ kJ/mol and $-60$ J/(mol K). Its mass-action law then gives a gallium activity relative to the liquid of about $10^{-3}$; being below one, it gives no tendency for liquid gallium to form. For non-ideality, let $B_{ij}$ be the second virial coefficient of the pair $i,j$ and $B=\sum_{ij}x_ix_jB_{ij}$. To first order in pressure, the logarithm of the fugacity coefficient of species $i$ is $(2\sum_jx_jB_{ij}-B)\,p/RT$. If no $B_{ij}$ exceeds 500 cm³/mol in magnitude, this is at most $3\times0.007$, a correction of no more than about 2% to any fugacity. With 440 kJ/mol and 110 J/(mol K) for $\mathrm{H_2\to2H}$, atomic hydrogen has a partial pressure near $10^{-7}$ Torr. An omitted $\mathrm{GaCl_2}$ species would hold less than 1% of the gallium if $\mathrm{GaCl+HCl\to GaCl_2+\frac12H_2}$ has $\Delta G$ above about 16 kJ/mol. No value of this $\Delta G$ is given here, so the model does not show that $\mathrm{GaCl_2}$ is negligible. Other possible gallium species, such as $\mathrm{GaHCl_2}$, are also left out and would have to be included in a prediction for a real gas. These estimates use the partial pressures of the five-species model.

## What each derivation assumes

Both derivations use the ideal mixing term, a linear element balance and $b\neq0$. They differ in what else they need.

The first needs no stationary state, no element potentials and no positive amounts. It compares two candidates directly, and therefore covers feeds from which some species are necessarily absent. It shows that there is at most one minimizer; existence comes separately from the bounded feasible set.

The second needs a positive stationary state. Once one is known, its global minimality follows without the existence argument. It also rules out a second positive solution of the mass-action equations and gives the energy of every other feasible state.

The two are linked by a limit. Put $m=n^*$ in (10), divide by $t$ and let $t\to0$. The left side becomes $G(n)-G(n^*)$, because the slope of $G$ at $n^*$ vanishes along allowed directions. On the right the first term becomes $RT\,N\,D(x\|x^*)$. The second vanishes, because $z$ differs from $x^*$ by order $t$ and $D(x^*\|z)$ is of order $t^2$. This is (15).

Two changes to the assumptions show where uniqueness can fail.

**A pure condensed phase.** Let a pure vapour coexist with its liquid at equal chemical potentials $\mu$. With $n_l+n_v=n_0$, $G=\mu(n_l+n_v)=\mu n_0$ for every division between the phases. The direction $(1,-1)$ conserves elements and is flat. No mixing term penalizes it, so the phase amounts are undetermined.

**Strong non-ideality.** Let two isomers with equal $g_i$ have an added energy $RT\,w\,N x(1-x)$, where $x$ is the fraction of one of them. The isomerization keeps $N$ fixed, and the composition-dependent part of $G/(NRT)$ is

$$f(x)=x\ln x+(1-x)\ln(1-x)+w\,x(1-x), \tag{21}$$

$$f''(x)=\frac1{x(1-x)}-2w. \tag{22}$$

By symmetry $x=\tfrac12$ is stationary, and there $f''=4-2w$. For $w>2$ it is a local maximum, so the minimum lies elsewhere, and its mirror image under $x\to1-x$ has the same energy. The element balance still forbids scaling, but convexity has been lost. The proof of uniqueness needs both.

## Computed results

```
temperature: 900 K; pressure: 760 Torr
pressure / 1 bar: 1.01325; RT: 7.4830 kJ/mol
feed H2, GaCl3: 0.90, 0.10 mol
element amounts H, Cl, Ga: 1.80, 0.30, 0.10 mol
GaCl3 + H2 -> GaCl + 2HCl: dH 165 kJ/mol, dS 155 J/(mol K)
  dG 25.50 kJ/mol, K 0.033117 (dimensionless)
2GaCl3 -> Ga2Cl6: dH -90 kJ/mol, dS -150 J/(mol K)
  dG 45.00 kJ/mol, K 0.0024452 (dimensionless)
mass-action eliminant: degree 6, roots 6, physical solutions 1
minimizations: 30; largest deviation 2.2e-16 mol
H2: 0.836027 mol; partial pressure 597.18 Torr
HCl: 0.127945 mol; partial pressure 91.392 Torr
GaCl: 0.0639726 mol; partial pressure 45.696 Torr
GaCl3: 0.0360214 mol; partial pressure 25.73 Torr
Ga2Cl6: 3.02153e-06 mol; partial pressure 0.0021583 Torr
total equilibrium amount: 1.063970 mol
gallium present as GaCl: 63.97 %
smallest allowed curvature / RT: 10.7013 1/mol
smallest ratio-only curvature / RT: 5.5e-12 1/mol
curvature along first reaction / RT: 74.9126 1/mol
G above minimum, feed: 1724.629 J
feed relative entropy D(x||x*): 0.230472
G above minimum, full decomposition: 465.004 J
G above minimum, their midpoint: 55.351 J
midpoint convexity gap: 1039.465 J
GaCl share if first dG is 10 kJ/mol lower: 80.82 %
GaCl share if first dG is 10 kJ/mol higher: 46.74 %
liquid Ga reaction: dH -10 kJ/mol, dS -60 J/(mol K)
gallium activity relative to liquid: 1.247e-03
rough virial magnitude: 500 cm3/mol
non-ideality |B|p/RT: 0.00677
H2 -> 2H: dH 440 kJ/mol, dS 110 J/(mol K)
atomic hydrogen partial pressure: 8.52e-08 Torr
GaCl2 below 1% of Ga if GaCl + HCl -> GaCl2 + H2/2 has dG above 16.22 kJ/mol
```
